# Coulomb functions from a divergent series: optimal truncation, Levin and Padé: test program

```python
"""
Result under test: G + iF = exp(i theta) f, with f given asymptotically by
sum_k (a)_k (b)_k / (k! (2 i rho)^k), a = l+1+i eta, b = -l+i eta.
When rho is large compared with 1, eta^2 and l(l+1), the smallest term lies
near k = 2 rho, and keeping 2 rho terms leaves an error
close to sinh(pi |eta|) exp(-2 rho) / sqrt(2 pi rho).
Levin and Pade transforms use the same terms to go below that error.
l: angular momentum; eta: Coulomb parameter; rho = k r.
A partial sum with index N contains N terms, numbered 0 to N-1.
"""
from math import comb
import numpy as np
import mpmath as mp
from scipy.optimize import brentq
from scipy.special import gamma, spherical_jn, spherical_yn

mp.mp.dps = 60


def series_terms(l, eta, rho, count):
    a, b = l + 1 + 1j * eta, -l + 1j * eta
    terms = [1 + 0 * a]
    for k in range(count - 1):
        terms.append(terms[-1] * (a + k) * (b + k) / ((k + 1) * 2j * rho))
    return terms


def partial_sums(terms):
    sums = [0 * terms[0]]
    for term in terms:
        sums.append(sums[-1] + term)
    return sums


# Double-exponential trapezoidal rule for the integral that defines f.
STEP = mp.mpf(1) / 48
NODES = []
for i in range(-252, 253):
    v = i * STEP
    log_t = v - mp.exp(-v)
    NODES.append((mp.exp(log_t), log_t, STEP * (1 + mp.exp(-v))))


def exact_factor(l, eta, rho):
    a, b = mp.mpc(l + 1, eta), mp.mpc(-l, eta)
    total = mp.mpc(0)
    for t, log_t, weight in NODES:
        total += weight * mp.exp(-t + a * log_t
                                 - b * mp.log(mp.mpc(1, t / (2 * rho))))
    return total / mp.gamma(a)


def phase(l, eta, rho):
    sigma = mp.im(mp.loggamma(mp.mpc(l + 1, eta)))
    return rho - eta * mp.log(2 * rho) - l * mp.pi / 2 + sigma


def levin(sums, scales):
    """Return the transform and the cancellation factor of its weights."""
    n = len(scales) - 1
    weights = [(-1)**j * comb(n, j) * (j + 1)**(n - 1) / scales[j]
               for j in range(n + 1)]
    norm = sum(weights)
    value = sum(w * s for w, s in zip(weights, sums)) / norm
    return value, sum(abs(w) for w in weights) / abs(norm)


def pade_epsilon(terms):
    """Diagonal Pade value from an odd number of terms."""
    current = partial_sums(terms)[1:]
    previous = [mp.mpc(0)] * (len(current) + 1)
    while len(current) > 1:
        following = [previous[j + 1] + 1 / (current[j + 1] - current[j])
                     for j in range(len(current) - 1)]
        previous, current = current, following
    return current[0]


def pade_linear(terms):
    """The same Pade value from its defining linear equations."""
    m = (len(terms) - 1) // 2
    matrix, right = mp.matrix(m, m), mp.matrix(m, 1)
    for i in range(1, m + 1):
        right[i - 1] = -terms[m + i]
        for j in range(1, m + 1):
            matrix[i - 1, j - 1] = terms[m + i - j]
    solution = mp.lu_solve(matrix, right)
    q = [mp.mpc(1)] + [solution[j] for j in range(m)]
    numerator = sum(q[j] * terms[i - j]
                    for i in range(m + 1) for j in range(i + 1))
    return numerator / sum(q)


# The integral and phase reproduce independently evaluated Coulomb functions.
for l, eta, rho in [(1, mp.mpf(-1), mp.mpf(8)), (0, mp.mpf(1), mp.mpf(5))]:
    wave = mp.exp(1j * phase(l, eta, rho)) * exact_factor(l, eta, rho)
    assert abs(mp.im(wave) - mp.coulombf(l, eta, rho)) < mp.mpf('1e-30')
    assert abs(mp.re(wave) - mp.coulombg(l, eta, rho)) < mp.mpf('1e-25')

# Without a Coulomb field the series terminates and gives Bessel functions.
free_terms = series_terms(3, 0.0, 4.0, 8)
assert all(abs(term) == 0 for term in free_terms[4:])
free_wave = np.exp(1j * (4.0 - 1.5 * np.pi)) * sum(free_terms)
free_exact = 4.0 * (-spherical_yn(3, 4.0) + 1j * spherical_jn(3, 4.0))
assert abs(free_wave - free_exact) < 1e-12

# The double-integral remainder against exact function minus partial sum.
l, eta, rho, kept = 1, -1.0, 2.0, 4
a, b, z = l + 1 + 1j * eta, -l + 1j * eta, 1 / (2j * rho)
t = np.array([float(node[0]) for node in NODES])
log_t = np.array([float(node[1]) for node in NODES])
dv = np.array([float(node[2]) for node in NODES])
x, wx = np.polynomial.legendre.leggauss(400)
u, wu = (x + 1) / 2, wx / 2
t_part = dv * np.exp(-t + (kept + a) * log_t)
u_part = wu * u**(kept + b - 1) * (1 - u)**(-b)
double_integral = t_part @ (1 / (1 - z * np.outer(t, u))) @ u_part
remainder = z**kept * np.sin(np.pi * b) / (np.pi * gamma(a)) * double_integral
sums = partial_sums(series_terms(l, mp.mpf(eta), mp.mpf(rho), kept))
direct = complex(exact_factor(l, mp.mpf(eta), mp.mpf(rho)) - sums[kept])
assert abs(remainder / direct - 1) < 1e-8

# Rigorous remainder bound, including strong repulsion and small rho.
for l, eta, rho in [(0, 2, 3), (1, -1, 8), (2, 0.5, 5)]:
    eta, rho = mp.mpf(eta), mp.mpf(rho)
    a, b = mp.mpc(l + 1, eta), mp.mpc(-l, eta)
    f = exact_factor(l, eta, rho)
    sums = partial_sums(series_terms(l, eta, rho, 40))
    denominator = abs(mp.gamma(a) * mp.gamma(b) * mp.gamma(1 - b))
    for n in range(l + 1, 41):
        bound = (mp.factorial(l) * mp.gamma(n + l + 1) * mp.gamma(n - l)
                 / ((2 * rho)**n * mp.factorial(n) * denominator))
        assert abs(f - sums[n]) <= bound

# The modulus of the gamma-function product is independent of l.
for l in range(4):
    product = abs(mp.gamma(mp.mpc(l + 1, -1)) * mp.gamma(mp.mpc(-l, -1)))
    assert abs(product - mp.pi / mp.sinh(mp.pi)) < mp.mpf('1e-50')


def crossing_estimate(l, eta, rho):
    return 2 * rho + 1 - (eta**2 - l * (l + 1)) / (2 * rho)


def crossing_root(l, eta, rho):
    def ratio_minus_one(n):
        return abs((n + l + 1j * eta) * (n - 1 - l + 1j * eta)
                   / (2 * rho * n)) - 1
    return brentq(ratio_minus_one, 2 * rho - 3, 2 * rho + 5, xtol=1e-12)


for l, eta in [(1, -1.0), (0, 2.0)]:
    gaps = [abs(crossing_root(l, eta, r) - crossing_estimate(l, eta, r))
            for r in (20.0, 40.0)]
    assert gaps[1] < 0.3 * gaps[0]
for l, eta, rho in [(0, 1.0, 10.3), (1, -1.0, 8.0), (2, 0.5, 15.2)]:
    sizes = [abs(term) for term in series_terms(l, eta, rho, 60)]
    assert abs(int(np.argmin(sizes)) - int(crossing_estimate(l, eta, rho))) <= 1


def error_estimate(eta, rho):
    return (mp.sinh(mp.pi * abs(eta)) * mp.exp(-2 * rho)
            / mp.sqrt(2 * mp.pi * rho))


def error_correction(l, eta, rho):
    return 1 + (eta - eta**2 + l * (l + 1) + mp.mpf(1) / 12) / (2 * rho)


# Error size and phase, including their first inverse-rho corrections.
scaling_rows = []
for l, eta in [(0, -1), (0, 0.5), (1, -1), (1, 1)]:
    eta = mp.mpf(eta)
    for rho_int in (20, 40):
        rho, n = mp.mpf(rho_int), 2 * rho_int
        terms = series_terms(l, eta, rho, n + 1)
        rest = exact_factor(l, eta, rho) - partial_sums(terms)[n]
        size_ratio = abs(rest) / error_estimate(eta, rho)
        correction = error_correction(l, eta, rho)
        assert abs(size_ratio - correction) < mp.mpf(20) / n**2
        phase_ratio = rest / terms[n] * (1 + 1j)
        expected = 1 + (eta - 1j * eta + 0.5j) / n
        assert abs(phase_ratio - expected) < mp.mpf(20) / n**2
        if l == 0 and eta == -1:
            scaling_rows.append((rho_int, size_ratio, correction))

# Far into the divergence the remainder ratio follows its inverse-N law.
late_terms = series_terms(1, mp.mpf(-1), mp.mpf(2), 401)
late_rest = exact_factor(1, mp.mpf(-1), mp.mpf(2)) - partial_sums(late_terms)[400]
assert abs(400 * late_rest / late_terms[400] / (-4j) - 1) < 0.05

# Levin's transform recovers a limit when its remainder model is exact.
scales = [mp.mpf((-3)**j) * mp.factorial(j) for j in range(6)]
model_sums = [2 - scales[j] * (1 + mp.mpf(1) / (j + 1)
              - mp.mpf(2) / (j + 1)**2) for j in range(6)]
assert abs(levin(model_sums, scales)[0] - 2) < mp.mpf('1e-45')

# Hydrogen continuum example in Hartree atomic units.
energy, charge, radius, l = mp.mpf('0.5'), mp.mpf(1), mp.mpf(8), 1
wave_number = mp.sqrt(2 * energy)
eta, rho = -charge / wave_number, wave_number * radius
terms = series_terms(l, eta, rho, 42)
sums = partial_sums(terms)
f = exact_factor(l, eta, rho)
theta = phase(l, eta, rho)
rotation = mp.exp(1j * theta)
n_opt = int(2 * rho)
direct_errors = [abs(f - value) for value in sums]
best_count = min(range(1, 42), key=lambda n: direct_errors[n])
smallest = min(range(42), key=lambda n: abs(terms[n]))
assert abs(best_count - n_opt) <= 2
assert abs(direct_errors[best_count] / error_estimate(eta, rho) - 1) < 0.1
assert abs(pade_epsilon(terms[:9]) - pade_linear(terms[:9])) < mp.mpf('1e-30')
levin17 = levin(sums[:17], terms[:17])[0]
pade17 = pade_epsilon(terms[:17])
assert abs(levin17 - f) < direct_errors[n_opt] / 1000
assert abs(pade17 - f) < direct_errors[n_opt] / 1000
terminated = sums[n_opt] + terms[n_opt] / (1 + 1j)
assert abs(terminated - f) < direct_errors[n_opt] / 3


def sci(value):
    return f"{float(value):.3e}"


def cnum(value, digits=10):
    return f"{mp.nstr(mp.re(value), digits)}, {mp.nstr(mp.im(value), digits)}"


print("Energy (hartree), charge (e):", float(energy), float(charge))
print("k (1/bohr), r (bohr):", float(wave_number), float(radius))
print("l, eta, rho (dimensionless):", l, float(eta), float(rho))
print("theta (rad):", mp.nstr(theta, 12))
for k in range(1, 4):
    print(f"term {k}, real and imaginary:", cnum(terms[k]))
print("term-ratio crossing, root and estimate:",
      f"{crossing_root(l, float(eta), float(rho)):.4f}",
      f"{float(crossing_estimate(l, eta, rho)):.4f}")
print("smallest term, index and modulus:", smallest, sci(abs(terms[smallest])))
print("smallest-term estimate:", sci(mp.sqrt(2) * error_estimate(eta, rho)))
print("error with 2rho terms:", n_opt, sci(direct_errors[n_opt]))
print("error estimate, leading and corrected:",
      sci(error_estimate(eta, rho)),
      sci(error_estimate(eta, rho) * error_correction(l, eta, rho)))
print("best direct sum, terms and error:", best_count,
      sci(direct_errors[best_count]))
print("error after adding t_N/(1+i):", sci(abs(terminated - f)))
for label, value in [("reference", f), ("16-term sum", sums[n_opt]),
                     ("17-term Levin", levin17), ("17-term Pade", pade17)]:
    print(f"G, F {label}:", cnum(rotation * value, 16))
print("Errors in G+iF: terms, direct, Levin, Pade")
for n in (3, 5, 9, 13, 17, 21, 25, 33, 41):
    print(n, sci(direct_errors[n]), sci(abs(levin(sums[:n], terms[:n])[0] - f)),
          sci(abs(pade_epsilon(terms[:n]) - f)))

print("Double precision Levin: terms, error, cancellation factor")
double_terms = series_terms(l, float(eta), float(rho), 25)
double_sums = partial_sums(double_terms)
for n in (9, 13, 17, 21, 25):
    value, cancellation = levin(double_sums[:n], double_terms[:n])
    method_error = abs(levin(sums[:n], terms[:n])[0] - f)
    double_error = abs(mp.mpc(value) - f)
    allowance = 100 * np.finfo(float).eps * cancellation
    assert double_error < method_error + allowance
    print(n, sci(double_error), sci(cancellation))

print("l=1, eta=-1: rho, best direct, 21-term Levin, 21-term Pade")
for rho_int in (1, 2, 4, 8, 16):
    scan_rho = mp.mpf(rho_int)
    scan_terms = series_terms(l, eta, scan_rho, 45)
    scan_sums = partial_sums(scan_terms)
    scan_f = exact_factor(l, eta, scan_rho)
    best = min(abs(scan_f - value) for value in scan_sums[1:])
    print(rho_int, sci(best),
          sci(abs(levin(scan_sums[:21], scan_terms[:21])[0] - scan_f)),
          sci(abs(pade_epsilon(scan_terms[:21]) - scan_f)))

print("l=0, eta=-1: rho, error/leading estimate, predicted ratio")
for rho_int, measured, predicted in scaling_rows:
    print(rho_int, f"{float(measured):.5f}", f"{float(predicted):.5f}")
print("tests ok")
```

It prints:

```
Energy (hartree), charge (e): 0.5 1.0
k (1/bohr), r (bohr): 1.0 8.0
l, eta, rho (dimensionless): 1 -1.0 8.0
theta (rad): 8.71803455251
term 1, real and imaginary: -0.0625, 0.1875
term 2, real and imaginary: 0.0, -0.01953125
term 3, real and imaginary: -0.001220703125, 0.002034505208
term-ratio crossing, root and estimate: 17.0577 17.0625
smallest term, index and modulus: 17 2.763e-07
smallest-term estimate: 2.592e-07
error with 2rho terms: 16 1.855e-07
error estimate, leading and corrected: 1.833e-07 1.843e-07
best direct sum, terms and error: 17 1.799e-07
error after adding t_N/(1+i): 2.008e-08
G, F reference: -0.822614084430099, 0.4790117926321494
G, F 16-term sum: -0.8226141409815571, 0.4790119692504065
G, F 17-term Levin: -0.8226140844301004, 0.4790117926321507
G, F 17-term Pade: -0.8226140844305816, 0.4790117926326924
Errors in G+iF: terms, direct, Levin, Pade
3 2.111e-03 5.566e-04 1.397e-03
5 8.769e-05 2.932e-06 1.729e-05
9 1.918e-06 7.295e-10 1.679e-08
13 3.053e-07 7.890e-13 7.163e-11
17 1.799e-07 1.872e-15 7.264e-13
21 2.835e-07 7.366e-18 1.304e-14
25 9.856e-07 4.155e-20 3.521e-16
33 7.918e-05 2.855e-24 6.068e-19
41 4.772e-02 4.087e-28 2.333e-21
Double precision Levin: terms, error, cancellation factor
9 7.295e-10 1.815e+00
13 7.888e-13 3.401e+00
17 1.769e-15 6.623e+00
21 3.600e-16 1.299e+01
25 1.249e-15 2.537e+01
l=1, eta=-1: rho, best direct, 21-term Levin, 21-term Pade
1 5.777e-01 9.196e-09 3.478e-05
2 5.726e-02 4.296e-11 1.617e-07
4 7.509e-04 4.621e-14 1.315e-10
8 1.799e-07 7.366e-18 1.304e-14
16 1.443e-14 1.339e-22 1.496e-19
l=0, eta=-1: rho, error/leading estimate, predicted ratio
20 0.95376 0.95208
40 0.97646 0.97604
tests ok
```
